# Why rounding fractional coordinates misses the minimum image in hexagonal cells: test program

```python
"""
Result under test: rounding fractional coordinates gives the minimum image
only in orthogonal cells. In two dimensions, Lagrange-Gauss reduction, then
rounding, then a search over the nine shifts (-1,0,1)^2 always gives it.

Symbols: the rows of 'cell' are the lattice vectors a1, a2 (and a3);
r = s @ cell, with s the fractional coordinates; lengths are in bohr.
The reference distance is that from r to the nearest lattice point, found
with a tree over a large explicit block of lattice points.
"""
from itertools import product
import numpy as np
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)
NINE_SHIFTS = np.array(list(product((-1, 0, 1), repeat=2)))


def length(vectors):
    return np.linalg.norm(vectors, axis=-1)


def rounded_image(cell, r):
    s = r @ np.linalg.inv(cell)
    return (s - np.round(s)) @ cell


def searched_image(cell, r):
    """Shortest of the nine images around the rounded one."""
    candidates = rounded_image(cell, r)[:, None, :] + NINE_SHIFTS @ cell
    best = np.argmin(length(candidates), axis=1)
    return candidates[np.arange(len(r)), best]


def reduce_cell(cell):
    """Lagrange-Gauss reduction of a two-dimensional basis."""
    a1, a2 = np.array(cell, dtype=float)
    while True:
        if a2 @ a2 < a1 @ a1:
            a1, a2 = a2, a1
        multiple = np.ceil((a1 @ a2) / (a1 @ a1) - 0.5)
        a2 = a2 - multiple * a1
        if a2 @ a2 >= (a1 @ a1) * (1 - 1e-12):
            return np.array([a1, a2])


def reference_distance(cell, r, reach):
    """Nearest-lattice-point distance; checks that the block is large enough."""
    integers = np.array(list(product(range(-reach, reach + 1),
                                     repeat=len(cell))))
    distance = cKDTree(integers @ cell).query(r)[0]
    dual_lengths = np.linalg.norm(np.linalg.inv(cell), axis=0)
    needed = dual_lengths.max() * (length(r) + distance).max()
    assert needed < reach + 1
    return distance


# --- The hexagonal cell and a skewed basis of the same lattice
side = 10.0
cutoff = side / 2
hexagonal = side * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
skew_multiple = 3
skewed = np.array([hexagonal[0], hexagonal[1] + skew_multiple * hexagonal[0]])
reduced = reduce_cell(skewed)
transform = reduced @ np.linalg.inv(skewed)
assert np.allclose(transform, np.round(transform), atol=1e-10)
assert np.isclose(abs(np.linalg.det(transform)), 1)
assert np.isclose(length(reduced[0]), side)
assert np.isclose(length(reduced[1]), side)

# --- One pair, four recipes
pair_s = np.array([[0.45, 0.40]])
pair_r = pair_s @ hexagonal
pair_true = reference_distance(skewed, pair_r, 30)[0]
pair_skew_round = length(rounded_image(skewed, pair_r))[0]
pair_skew_search = length(searched_image(skewed, pair_r))[0]
pair_red_round = length(rounded_image(reduced, pair_r))[0]
pair_red_search = length(searched_image(reduced, pair_r))[0]
assert np.isclose(pair_red_search, pair_true)
assert min(pair_skew_round, pair_skew_search, pair_red_round) > pair_true + 1
assert pair_true < cutoff < pair_red_round

# --- Uniform midpoint grid over one cell
points_per_axis = 400
axis = (np.arange(points_per_axis) + 0.5) / points_per_axis - 0.5
grid_s = np.array(np.meshgrid(axis, axis, indexing="ij")).reshape(2, -1).T
grid_r = grid_s @ hexagonal
true_distance = reference_distance(hexagonal, grid_r, 8)
round_distance = length(rounded_image(hexagonal, grid_r))
hex_search = searched_image(hexagonal, grid_r)
assert np.allclose(length(hex_search), true_distance, atol=1e-9)
failed = round_distance > true_distance + 1e-9
fail_hex = failed.mean()
fail_skew_round = (length(rounded_image(skewed, grid_r))
                   > true_distance + 1e-9).mean()
fail_skew_search = (length(searched_image(skewed, grid_r))
                    > true_distance + 1e-9).mean()
fail_hex_search = (length(hex_search) > true_distance + 1e-9).mean()
# Area fractions on a grid carry an edge error of order 1/points_per_axis.
assert abs(fail_hex - 1 / 6) < 3e-3
assert fail_skew_round > fail_hex and fail_skew_search > 0.01

in_range = true_distance < cutoff
lost_fraction = (round_distance[in_range] > cutoff).mean()
lost_formula = 2 / 3 - np.sqrt(3) / np.pi
assert abs(lost_fraction - lost_formula) < 3e-3

dual_hex = np.linalg.norm(np.linalg.inv(hexagonal), axis=0)
safe_radius = 1 / (2 * dual_hex.max())
first_failure = true_distance[failed].min()
assert np.isclose(safe_radius, np.sqrt(3) / 4 * side)
assert safe_radius - 1e-9 <= first_failure < safe_radius + 0.05
covering_radius = side / np.sqrt(3)
assert covering_radius - 0.05 < true_distance.max() <= covering_radius + 1e-9
assert abs(round_distance.max() - np.sqrt(3) / 2 * side) < 0.05
largest_coordinate = np.abs(hex_search @ np.linalg.inv(hexagonal)).max()
assert abs(largest_coordinate - 2 / 3) < 0.01


# --- Random skewed cells, built from reduced ones by integer shears
def coordinate_bound(cell):
    """Largest |t_i| allowed by |t.a1| <= |a1|^2/2 and |t.a2| <= |a2|^2/2."""
    gram = cell @ cell.T
    corners = np.array(list(product((-0.5, 0.5), repeat=2))) * np.diag(gram)
    return np.abs(corners @ np.linalg.inv(gram)).max()


number_of_cells = 100
cells_search_only_fails = 0
largest_bound = coordinate_bound(hexagonal)
for _ in range(number_of_cells):
    x, long_side = rng.uniform(-0.5, 0.5), rng.uniform(1, 3)
    start = np.array([[1.0, 0.0], [x, np.sqrt(long_side**2 - x**2)]])
    k, m = rng.integers(-3, 4, size=2)
    cell = np.array([[1, k], [0, 1]]) @ np.array([[1, 0], [m, 1]]) @ start
    r = rng.uniform(-1.4, 1.4, size=(200, 2))
    exact = reference_distance(cell, r, 60)
    compact = reduce_cell(cell)
    assert np.allclose(length(searched_image(compact, r)), exact, atol=1e-9)
    largest_bound = max(largest_bound, coordinate_bound(compact))
    cells_search_only_fails += np.any(
        length(searched_image(cell, r)) > exact + 1e-9)
    # Every non-orthogonal cell has a point where rounding fails.
    overlap, square = cell[0] @ cell[1], cell[0] @ cell[0]
    if abs(overlap) > 1e-6:
        eps = abs(overlap) / (4 * (square + abs(overlap)))
        point = (0.5 - eps) * np.array([1, np.sign(overlap)]) @ cell
        assert np.allclose(rounded_image(cell, point), point)
        assert length(point - cell[0]) < length(point)
assert largest_bound <= 1 + 1e-12
assert cells_search_only_fails > 0

# --- Rectangular cell: rounding is right
rectangle = np.diag([10.0, 16.0])
r = rng.uniform(-20, 20, size=(2000, 2))
assert np.allclose(length(rounded_image(rectangle, r)),
                   reference_distance(rectangle, r, 10))

# --- Three-dimensional hexagonal cell: plane search plus rounding along c
height = 16.0
hexagonal_3d = np.zeros((3, 3))
hexagonal_3d[:2, :2] = hexagonal
hexagonal_3d[2, 2] = height
r = rng.uniform(-1, 1, size=(3000, 3)) @ hexagonal_3d
z = r[:, 2] - height * np.round(r[:, 2] / height)
combined = np.hypot(length(searched_image(hexagonal, r[:, :2])), z)
assert np.allclose(combined, reference_distance(hexagonal_3d, r, 6))


# --- Jump of a smoothly truncated pair term across a face of the cell
def pair_term(distance):
    return np.maximum(1 - distance / cutoff, 0) ** 3


offset = 1e-6
face_r = np.array([[0.5 - offset, -0.25], [0.5 + offset, -0.25]]) @ hexagonal
face_round = length(rounded_image(hexagonal, face_r))
face_true = length(searched_image(hexagonal, face_r))
u_round, u_true = pair_term(face_round), pair_term(face_true)
assert abs(u_true[1] - u_true[0]) < 1e-5
assert abs(u_round[1] - u_round[0]) > 1e-3

# --- Output
print(f"cell side a = {side:.1f} bohr, cutoff a/2 = {cutoff:.1f} bohr")
for name, basis in (("hexagonal", hexagonal), ("skewed", skewed),
                    ("reduced", reduced)):
    for i, v in enumerate(basis, 1):
        print(f"{name} a{i} = ({v[0]:.4f}, {v[1]:.4f}) bohr")
projection = skewed[0] @ skewed[1] / (skewed[0] @ skewed[0])
print(f"skewed a1.a2/|a1|^2 = {projection:.2f}")
print(f"pair s (hexagonal basis) = ({pair_s[0,0]:.2f}, {pair_s[0,1]:.2f})")
print(f"pair r = ({pair_r[0,0]:.4f}, {pair_r[0,1]:.4f}) bohr")
skew_s = (pair_r @ np.linalg.inv(skewed))[0]
print(f"pair s (skewed basis) = ({skew_s[0]:.2f}, {skew_s[1]:.2f})")
print(f"skewed basis, rounding: {pair_skew_round:.4f} bohr")
print(f"skewed basis, nine images: {pair_skew_search:.4f} bohr")
print(f"reduced basis, rounding: {pair_red_round:.4f} bohr")
print(f"reduced basis, nine images: {pair_red_search:.4f} bohr")
print(f"reference minimum distance: {pair_true:.4f} bohr")
print("nine candidates in reduced basis (shift added, distance):")
for shift in NINE_SHIFTS:
    d = length(rounded_image(reduced, pair_r)[0] + shift @ reduced)
    print(f"  ({shift[0]:+d},{shift[1]:+d}) {d:.4f} bohr")
print("fraction of uniformly placed pairs with a wrong image (grid):")
print(f"  hexagonal, rounding: {fail_hex:.3f} (formula {1/6:.4f})")
print(f"  hexagonal, nine images: {fail_hex_search:.3f}")
print(f"  skewed, rounding: {fail_skew_round:.3f}")
print(f"  skewed, nine images: {fail_skew_search:.3f}")
print(f"pairs within cutoff lost by rounding (grid): {lost_fraction:.3f}")
print(f"pairs within cutoff lost by rounding (formula): {lost_formula:.4f}")
print(f"safe radius of rounding: {safe_radius:.4f} bohr")
print(f"shortest true distance missed on grid: {first_failure:.3f} bohr")
print(f"largest possible minimum distance: {covering_radius:.4f} bohr")
print(f"largest rounded distance on grid: {round_distance.max():.3f} bohr")
print(f"largest |t_i| of a minimum image on grid: {largest_coordinate:.3f}")
print(f"largest bound on |t_i|, all reduced cells: {largest_bound:.4f}")
print(f"random cells tested: {number_of_cells}")
print(f"unreduced cells seen to fail with nine images: {cells_search_only_fails}")
print(f"face, rounded distances: {face_round[0]:.4f}, "
      f"{face_round[1]:.4f} bohr")
print(f"face, true distances: {face_true[0]:.4f}, {face_true[1]:.4f} bohr")
print(f"face, pair term by rounding: {u_round[0]:.5f}, {u_round[1]:.5f}")
print(f"face, pair term by true image: {u_true[0]:.5f}, {u_true[1]:.5f}")
print("success")
```

Running it gives:

```
cell side a = 10.0 bohr, cutoff a/2 = 5.0 bohr
hexagonal a1 = (10.0000, 0.0000) bohr
hexagonal a2 = (5.0000, 8.6603) bohr
skewed a1 = (10.0000, 0.0000) bohr
skewed a2 = (35.0000, 8.6603) bohr
reduced a1 = (10.0000, 0.0000) bohr
reduced a2 = (5.0000, 8.6603) bohr
skewed a1.a2/|a1|^2 = 3.50
pair s (hexagonal basis) = (0.45, 0.40)
pair r = (6.5000, 3.4641) bohr
pair s (skewed basis) = (-0.75, 0.40)
skewed basis, rounding: 16.8597 bohr
skewed basis, nine images: 7.3655 bohr
reduced basis, rounding: 7.3655 bohr
reduced basis, nine images: 4.9244 bohr
reference minimum distance: 4.9244 bohr
nine candidates in reduced basis (shift added, distance):
  (-1,-1) 9.9624 bohr
  (-1,+0) 4.9244 bohr
  (-1,+1) 12.2168 bohr
  (+0,-1) 5.4083 bohr
  (+0,+0) 7.3655 bohr
  (+0,+1) 16.7108 bohr
  (+1,-1) 12.6194 bohr
  (+1,+0) 16.8597 bohr
  (+1,+1) 24.6830 bohr
fraction of uniformly placed pairs with a wrong image (grid):
  hexagonal, rounding: 0.167 (formula 0.1667)
  hexagonal, nine images: 0.000
  skewed, rounding: 0.714
  skewed, nine images: 0.203
pairs within cutoff lost by rounding (grid): 0.115
pairs within cutoff lost by rounding (formula): 0.1153
safe radius of rounding: 4.3301 bohr
shortest true distance missed on grid: 4.341 bohr
largest possible minimum distance: 5.7735 bohr
largest rounded distance on grid: 8.639 bohr
largest |t_i| of a minimum image on grid: 0.666
largest bound on |t_i|, all reduced cells: 1.0000
random cells tested: 100
unreduced cells seen to fail with nine images: 72
face, rounded distances: 4.3301, 6.6144 bohr
face, true distances: 4.3301, 4.3301 bohr
face, pair term by rounding: 0.00240, 0.00000
face, pair term by true image: 0.00240, 0.00240
success
```
